\section*{Coulomb doubling of the ideal two-dimensional absorption edge}

\section{From pair creation to the Sommerfeld factor}

\textbf{Q.} In a quantum well without Coulomb forces, the absorption rises as a step when the photon energy passes the gap. I accept that attraction makes bound excitons below the gap. Above it, the electron and hole are free to separate. Why should the attraction matter there at all?

\textbf{A.} Because light creates the electron and the hole at the same place, where the attraction is strongest. What counts is the probability that the final pair state has the two particles together, even if they later separate.

To make this precise, take one conduction subband, initially empty, and one valence subband, initially full, and weak light at normal incidence. The photon momentum is negligible, so an electron with in-plane wave vector $\mathbf k$ is created with a hole of wave vector $-\mathbf k$. Let the transition be dipole-allowed, with a matrix element $M$ that is the same for all the $\mathbf k$ that matter. A pair state $\nu$ in a sample of area $\mathcal A$ has amplitudes $\tilde\varphi_\nu(\mathbf k)$ and relative wave function
\begin{equation}
\varphi_\nu(\mathbf r)=\frac{1}{\sqrt{\mathcal A}}\sum_{\mathbf k}\tilde\varphi_\nu(\mathbf k)e^{i\mathbf k\cdot\mathbf r}.
\end{equation}
The matrix element for creating this state is the sum of the amplitudes for all $\mathbf k$. Setting $\mathbf r=0$ in the expansion gives that sum:
\begin{equation}
M\sum_{\mathbf k}\tilde\varphi_\nu^*(\mathbf k)=M\sqrt{\mathcal A}\,\varphi_\nu^*(0).
\end{equation}
With $E=\hbar\omega-E_g$ the photon energy measured from the edge, the golden rule gives the rate per area
\begin{equation}
\frac{W}{\mathcal A}=\frac{2\pi}{\hbar}|M|^2D(E),\qquad
D(E)=\sum_\nu|\varphi_\nu(0)|^2\,\delta(E-E_\nu).
\end{equation}
This holds for each allowed spin channel, with electron--hole exchange neglected. The absorptance is the absorbed power divided by the incident power. Its prefactor at a given photon energy is the same with and without attraction, so the ratio of the two absorptances is the ratio of the two functions $D$.

\textbf{Q.} Then first show me that the free case really is a step.

\textbf{A.} For isotropic parabolic bands the relative motion has the reduced mass $\mu=m_em_h/(m_e+m_h)$. Free pairs are plane waves with $|\varphi(0)|^2=1/\mathcal A$ and energy $\hbar^2k^2/2\mu$. The sum over $\mathbf k$ becomes $\mathcal A\int d^2k/(2\pi)^2$, and $k\,dk=(\mu/\hbar^2)\,d\varepsilon$, so
\begin{equation}
D_0(E)=\int_0^\infty\frac{k\,dk}{2\pi}\,\delta\!\left(E-\frac{\hbar^2k^2}{2\mu}\right)
=\frac{\mu}{2\pi\hbar^2}\qquad(E>0),
\end{equation}
and zero for $E<0$. The height does not depend on $E$. The quantity we need is $S(E)=D(E)/D_0$ for $E>0$, called the Sommerfeld factor.

\textbf{Q.} What attraction do you use? A real well has a thickness.

\textbf{A.} For now both particles move strictly in a plane, in a medium of relative permittivity $\varepsilon_r$, with potential energy $-e^2/(4\pi\varepsilon_0\varepsilon_rr)$. Thickness will change the answer and needs separate treatment. Define
\begin{equation}
a=\frac{4\pi\varepsilon_0\varepsilon_r\hbar^2}{\mu e^2},\qquad
\mathrm{Ry}=\frac{\hbar^2}{2\mu a^2}.
\end{equation}
These are the exciton Bohr radius and Rydberg of the three-dimensional problem, used here as units. From now on $r$ is measured in $a$. The kinetic energy is then $-\mathrm{Ry}\,\nabla^2$. Since $e^2/(4\pi\varepsilon_0\varepsilon_r)=\hbar^2/(\mu a)$, the potential energy is $-(\hbar^2/\mu a^2)/r=-2\,\mathrm{Ry}/r$. Also $\mu/\hbar^2=1/(2a^2\mathrm{Ry})$, so the free density becomes
\begin{equation}
D_0=\frac{1}{4\pi a^2\,\mathrm{Ry}}.
\end{equation}

A state of angular momentum $m$ behaves as $r^{|m|}$ near the origin. States with $m\ne0$ therefore vanish at contact and are not excited. For $m=0$ and $E=\kappa^2\,\mathrm{Ry}$,
\begin{equation}
\varphi''+\frac{\varphi'}{r}+\left(\kappa^2+\frac2r\right)\varphi=0,\qquad
\kappa=\sqrt{E/\mathrm{Ry}}.
\label{radial}
\end{equation}
The second solution of this equation behaves as $\ln r$. Its Laplacian contains a delta function at the origin that nothing else in the equation cancels, so it is excluded. The regular solution is fixed by $\varphi(0)=1$ until we normalize it.

\textbf{Q.} You could now quote a special function. I would rather see the solution arise.

\textbf{A.} Without attraction the solution is $J_0(\kappa r)$, which is a superposition of exponentials $e^{i\kappa rs}$ with $-1<s<1$. Try the same form with an unknown weight:
\begin{equation}
\varphi(r)=\int_{-1}^{1}g(s)\,e^{i\kappa rs}\,ds.
\end{equation}
Multiply (\ref{radial}) by $r$ and insert this. Two derivatives give $-\kappa^2s^2$ and one gives $i\kappa s$, so we need
\begin{equation}
\int_{-1}^{1}g\left[\kappa^2r(1-s^2)+i\kappa s+2\right]e^{i\kappa rs}ds=0.
\end{equation}
The explicit $r$ can be traded for a derivative, because $\partial_se^{i\kappa rs}=i\kappa r\,e^{i\kappa rs}$ implies $\kappa^2r\,e^{i\kappa rs}=-i\kappa\,\partial_se^{i\kappa rs}$. Integrating that term by parts leaves
\begin{multline}
-i\kappa\left[(1-s^2)g\,e^{i\kappa rs}\right]_{-1}^{1}\\
+\int_{-1}^{1}\left\{i\kappa\left[(1-s^2)g\right]'+i\kappa sg+2g\right\}e^{i\kappa rs}ds=0.
\end{multline}
Let the braces vanish. Expand the derivative, divide by $i\kappa$, and write $\eta=1/\kappa$, so that $2/(i\kappa)=-2i\eta$:
\begin{equation}
(1-s^2)g'-2sg+sg-2i\eta g=0
\;\Rightarrow\;
\frac{g'}{g}=\frac{s+2i\eta}{1-s^2}.
\end{equation}
The integral of $s/(1-s^2)$ is $-\tfrac12\ln(1-s^2)$, and that of $2/(1-s^2)$ is $\ln[(1+s)/(1-s)]$. Hence
\begin{equation}
g(s)=\frac{N}{\sqrt{1-s^2}}\left(\frac{1+s}{1-s}\right)^{i\eta}.
\label{weight}
\end{equation}
The boundary term contains $(1-s^2)g$, whose modulus is proportional to $\sqrt{1-s^2}$ and vanishes at both ends. The trial form is therefore a solution, finite at $r=0$.

\textbf{Q.} And the constant $N$?

\textbf{A.} It follows from $\varphi(0)=1$. Substitute $s=\tanh(y/2)$. Then $ds=dy/[2\cosh^2(y/2)]$, $1/\sqrt{1-s^2}=\cosh(y/2)$ and $(1+s)/(1-s)=e^y$, so
\begin{equation}
\frac1N=I\equiv\int_{-\infty}^{\infty}\frac{e^{i\eta y}}{2\cosh(y/2)}\,dy.
\end{equation}
Consider the rectangle between the real axis and the line $y+2\pi i$. On the upper line the hyperbolic cosine changes sign and the exponential gains $e^{-2\pi\eta}$. The upper line is traversed backwards, which is another sign change, so the whole contour gives $I(1+e^{-2\pi\eta})$. The vertical sides vanish at large $|y|$. The enclosed pole is at $y=i\pi$, where $2\cosh(y/2)\simeq i(y-i\pi)$ and the residue is $e^{-\pi\eta}/i$. Thus
\begin{equation}
I=\frac{2\pi e^{-\pi\eta}}{1+e^{-2\pi\eta}}=\frac{\pi}{\cosh\pi\eta},
\qquad N=\frac{\cosh\pi\eta}{\pi}.
\end{equation}

\textbf{Q.} You have forced the wave to be 1 at the origin. How can that tell us the contact probability?

\textbf{A.} By telling us how large the wave must then be far away. A normalized continuum state lives almost entirely at large $r$. If a unit value at the origin goes with a small outer wave, normalization will raise the value at the origin.

At large $r$ the factor $e^{i\kappa rs}$ oscillates rapidly in $s$. Contributions from the smooth interior cancel, and the leading part comes from the singular endpoints. Near $s=1$ put $s=1-v$ in (\ref{weight}). To leading order $1-s^2=2v$ and $(1+s)/(1-s)=2/v$, which gives
\begin{equation}
\varphi_+\simeq\frac{N}{\sqrt2}\,2^{i\eta}e^{i\kappa r}\int_0^\infty v^{-1/2-i\eta}e^{-i\kappa rv}dv.
\end{equation}
Rotating the path to $v=-iw/(\kappa r)$ with $w>0$ turns the integral into a gamma function:
\begin{equation}
\varphi_+\simeq\frac{N}{\sqrt2}\,2^{i\eta}e^{i\kappa r}\,\Gamma(\tfrac12-i\eta)\,(i\kappa r)^{-1/2+i\eta}.
\end{equation}
The power of $i$ is what distinguishes attraction from repulsion, because the moduli of the other factors are even in $\eta$. With $i=e^{i\pi/2}$, the modulus of $i^{-1/2+i\eta}$ is $|e^{i(\pi/2)(i\eta)}|=e^{-\pi\eta/2}$. The endpoint $s=-1$ contributes the complex conjugate, since $g(-s)=g^*(s)$. Adding the two,
\begin{equation}
\varphi\simeq\frac{2N}{\sqrt{2\kappa r}}\left|\Gamma(\tfrac12-i\eta)\right|e^{-\pi\eta/2}
\cos\left[\kappa r+\eta\ln(2\kappa r)+\delta\right],
\end{equation}
where $\delta$ does not depend on $r$.

The reflection formula for the gamma function gives $|\Gamma(\frac12-i\eta)|^2=\pi/\sin[\pi(\frac12+i\eta)]=\pi/\cosh\pi\eta$. Insert this and $N$, and compare with the free wave, $J_0(\kappa r)\simeq\sqrt{2/(\pi\kappa r)}\cos(\kappa r-\pi/4)$:
\begin{align}
\varphi&\simeq C\sqrt{\frac{2}{\pi\kappa r}}\,\cos[\ldots],\\
C^2&=e^{-\pi\eta}\cosh\pi\eta=\frac{1+e^{-2\pi\eta}}{2}.
\label{c2}
\end{align}
For $\eta=0$ this gives $C=1$, as it must.

\textbf{Q.} The logarithm in the phase worries me. A Coulomb wave never becomes a free wave. Does your normalization survive?

\textbf{A.} Put the pair in a disc of large radius $R$, in units of $a$, with $\varphi(R)=0$. The average of $\cos^2$ is $\frac12$, so the norm of the unnormalized wave is
\begin{equation}
a^2\int_0^R2\pi r\varphi^2dr\simeq a^2\cdot2\pi\cdot C^2\frac{2}{\pi\kappa}\cdot\frac R2=\frac{2a^2C^2R}{\kappa}.
\end{equation}
The contact density of the normalized state is the reciprocal, $\kappa/(2a^2C^2R)$. Corrections to the outer wave are smaller by a factor of order $1/r$, and their integral grows at most as $\ln R$.

The allowed levels satisfy $\kappa R+\eta\ln(2\kappa R)+\delta=(n+\frac12)\pi$. Differentiating with respect to $\kappa$, the logarithm and its coefficient $\eta=1/\kappa$ add terms of order $\ln R$ to the leading $R$. Hence $dn/d\kappa=R/\pi$ up to a relative error of order $\ln R/R$. Since $dE=2\kappa\,\mathrm{Ry}\,d\kappa$,
\begin{equation}
D(E)=\frac{\kappa}{2a^2C^2R}\cdot\frac{R}{2\pi\kappa\,\mathrm{Ry}}
=\frac{1}{4\pi a^2\,\mathrm{Ry}\,C^2}=\frac{D_0}{C^2}.
\end{equation}
The radius cancels, and the logarithm disappears as $R\to\infty$ at fixed $E>0$. With (\ref{c2}) and $\eta=1/\kappa$,
\begin{equation}
S(E)=\frac{2}{1+e^{-2\pi/\kappa}}
=\frac{e^{\pi/\kappa}}{\cosh(\pi/\kappa)}
=1+\tanh\frac{\pi}{\kappa}.
\label{S}
\end{equation}
The second form follows by multiplying numerator and denominator by $e^{\pi/\kappa}$. The third follows from $2/(1+e^{-2x})=1+(1-e^{-2x})/(1+e^{-2x})$.

\textbf{Q.} How do I know that the sign of $\eta$ is right? A slip would turn enhancement into suppression.

\textbf{A.} Reverse the potential. The term $+2/r$ in (\ref{radial}) becomes $-2/r$, every $\eta$ changes sign, and the result is $2/(1+e^{2\pi/\kappa})$. That is below 1 and goes to zero at low energy, as repulsion should make it. Attraction gives the factor above 1.

\section{The edge, and what a real well does to it}

\textbf{Q.} Before we go to the edge, restate what we are using.

\textbf{A.} The photon energy above the gap is $E=\kappa^2\mathrm{Ry}$, and $r$ is in units of the three-dimensional exciton radius $a$, with $\mathrm{Ry}=\hbar^2/(2\mu a^2)$. The free pair density at contact, per energy and spin channel, is $D_0=1/(4\pi a^2\mathrm{Ry})$. The regular $s$ wave with $\varphi(0)=1$ obeys $\varphi''+\varphi'/r+(\kappa^2+2/r)\varphi=0$. Its squared outer amplitude relative to a free wave is $C^2$, and the absorption relative to the free step is $S=1/C^2=2/(1+e^{-2\pi/\kappa})$.

As $E$ approaches zero from above, $\kappa\to0$, the exponential vanishes and
\begin{equation}
\lim_{E\to0^+}S(E)=2.
\end{equation}
In this ideal model the continuum starts at twice the free-carrier step height. The approach is very flat, since $2-S\simeq2e^{-2\pi/\kappa}$.

\textbf{Q.} I distrust that limit. You used the wave at distances where the Coulomb term is small compared with $\kappa^2$. At the edge there is no such distance.

\textbf{A.} At each positive $E$ there is one, and the limit is taken after the sample has become infinite. But the number 2 can also be found from the edge wave itself. At $\kappa=0$ try $\varphi=J_0(x)$ with $x=\sqrt{8r}$. Then $dx/dr=4/x$ and $1/r=8/x^2$, so
\begin{align}
\varphi''&=\frac{16}{x^2}J_0''-\frac{16}{x^3}J_0',\\
\frac{\varphi'}{r}&=\frac{32}{x^3}J_0',\qquad
\frac{2\varphi}{r}=\frac{16}{x^2}J_0.
\end{align}
The sum is $(16/x^2)(J_0''+J_0'/x+J_0)$, which is zero by Bessel's equation.

To compare its size with that of a free wave, put $u=\sqrt r\,\varphi$. The equation becomes
\begin{equation}
u''+k^2(r)u=0,\qquad k^2=\kappa^2+\frac2r+\frac1{4r^2}.
\end{equation}
If $k$ changes little over a wavelength, write $u=A(r)e^{i\theta}$ with $\theta'=k$. Neglecting $A''$ leaves $2kA'+k'A=0$, so $B^2=kA^2$ is constant. This is conservation of radial flux. For $r\gg1$ the last term of $k^2$ is negligible, $|k'|\simeq1/(r^2k)$ and $k\ge\sqrt{2/r}$. Therefore
\begin{equation}
\frac{|k'|}{k^2}\simeq\frac{1}{r^2k^3}\le\frac{1}{2\sqrt{2r}},
\end{equation}
which is small at large $r$ for every $\kappa$, including zero. At any fixed $r$ the wave tends to the edge wave as $\kappa\to0$. The value of $B^2$ found from the edge wave at large $r$ is therefore carried unchanged to infinity in the limit.

The large-argument form of $J_0$ gives $A^2=r\cdot2/(\pi\sqrt{8r})=\sqrt r/(\sqrt2\,\pi)$, and $k=\sqrt{2/r}$. Hence $B^2=1/\pi$. A free wave has $A^2=2/(\pi\kappa)$ and $k=\kappa$, so $B^2=2/\pi$. For the same value at the origin, the Coulomb wave carries half the squared amplitude. For the same outer amplitude, it has twice the contact density.

\textbf{Q.} Neither $\mu$ nor $\varepsilon_r$ appears in the 2. If I make the attraction vanish, by letting $\varepsilon_r$ grow without limit, does the edge stay doubled?

\textbf{A.} The limiting value does, but the energy range over which it matters shrinks in proportion to $\mathrm{Ry}$. At any fixed $E>0$, weakening the attraction sends $\kappa\to\infty$ and $S\to1$. The two limits cannot be exchanged.

Far above the edge, $\tanh x\simeq x$ gives $S\simeq1+\pi\sqrt{\mathrm{Ry}/E}$, a slow decay. The excess over the free step has halved when $\tanh(\pi/\kappa)=\frac12$, that is, at $\pi/\kappa=\frac12\ln3$ or $\kappa=5.719$.

\textbf{Q.} Then a spectrometer should show a jump from zero to twice the free step.

\textbf{A.} No, because bound lines crowd against the edge from below. For $E=-\lambda^2\mathrm{Ry}$ put $x=2\lambda r$ and $\varphi=e^{-x/2}F(x)$. The radial equation, divided by $4\lambda^2$, is
\begin{equation}
\varphi_{xx}+\frac{\varphi_x}{x}+\left(\frac1{\lambda x}-\frac14\right)\varphi=0,
\end{equation}
and the derivatives of the exponential turn it into
\begin{equation}
xF''+(1-x)F'+\left(\frac1\lambda-\frac12\right)F=0.
\end{equation}
If the power series for $F$ does not end, the ratio of successive coefficients tends to $1/j$ and $F$ grows as $e^x$, up to a power, which cannot be normalized. It ends when $1/\lambda-\frac12=n$ with $n=0,1,2,\ldots$, and $F$ is then the Laguerre polynomial $L_n$, with $L_n(0)=1$.

For the norm, use $xL_n=(2n+1)L_n-(n+1)L_{n+1}-nL_{n-1}$ and the orthonormality of the $L_n$ with weight $e^{-x}$. This gives $\int_0^\infty xe^{-x}L_n^2dx=2n+1$, so
\begin{equation}
\int_0^\infty2\pi r\varphi^2dr=\frac{2\pi}{4\lambda^2}(2n+1)=\pi(n+\tfrac12)^3.
\end{equation}
Restoring $a$,
\begin{equation}
E_n=-\frac{\mathrm{Ry}}{(n+\frac12)^2},\qquad
|\varphi_n(0)|^2=\frac{1}{\pi a^2(n+\frac12)^3}.
\end{equation}
The lowest state is bound by $4\,\mathrm{Ry}$. Measured against the free step, line $n$ has the area $f_n=|\varphi_n(0)|^2/D_0=4\,\mathrm{Ry}/(n+\frac12)^3$. With $\nu=n+\frac12$, the energy range belonging to a line is half the distance between its two neighbours:
\begin{equation}
\Delta_n=\frac{\mathrm{Ry}}2\left[\frac1{(\nu-1)^2}-\frac1{(\nu+1)^2}\right]=\frac{2\nu\,\mathrm{Ry}}{(\nu^2-1)^2}.
\end{equation}
The mean absorption there is $f_n/\Delta_n=2(1-1/\nu^2)^2$ times the free step. It is 1.687 for $n=3$, 1.930 for $n=7$, and tends to 2. The averaged spectrum therefore passes through the edge without a jump. The doubled step is the height of the continuum, not a visible riser.

\textbf{Q.} Put numbers on it, for something that could be grown.

\textbf{A.} Take round values in the rough regime of a GaAs quantum well: in-plane masses $m_e=0.07\,m_0$ and $m_h=0.20\,m_0$, $\varepsilon_r=13$, width 8 nm and band edge 1.50 eV (826.6 nm). Let the free-carrier absorptance step be 0.50\,\% per well, a chosen value. Then
\begin{equation}
\mu=\frac{0.07\times0.20}{0.27}\,m_0=0.0519\,m_0,
\end{equation}
and the definitions give $a=13.27$ nm and $\mathrm{Ry}=4.174$ meV. The ideal binding energy is $4\,\mathrm{Ry}=16.7$ meV, and the continuum starts at $2\times0.50\,\%=1.00\,\%$. At 20 meV above the edge, $\kappa=\sqrt{20/4.174}=2.189$ and $S=2/(1+e^{-2\pi/2.189})=1.893$. With the free step held at 0.50\,\%:
\begin{center}
\begin{tabular}{ccc}
$E$ (meV) & $S$ & absorptance (\%)\\
1 & 2.000 & 1.00\\
5 & 1.994 & 1.00\\
20 & 1.893 & 0.95\\
50 & 1.720 & 0.86\\
100 & 1.566 & 0.78
\end{tabular}
\end{center}
The excess halves at $5.719^2\times4.174$ meV $=136.5$ meV.

\textbf{Q.} An 8 nm well is not thin compared with 13 nm. What remains of the doubling?

\textbf{A.} Less than half of the excess. Let each particle occupy the ground state of a well of width $L$ with infinite barriers, with density $\rho(z)=(2/L)\cos^2(\pi z/L)$ for $|z|<L/2$. The in-plane attraction $2/r$ is replaced by its average,
\begin{equation}
w(r)=2\int\!\!\int\frac{\rho(z_e)\rho(z_h)\,dz_e\,dz_h}{\sqrt{r^2+(z_e-z_h)^2}},
\end{equation}
with all lengths in $a$. I integrated the radial equation numerically outward from $\varphi(0)=1$ and read $B^2$ at large $r$, where $w$ has become $2/r$. Then $S=(2/\pi)/B^2$. At the edge, with $a$ held fixed, this gives
\begin{center}
\begin{tabular}{cc}
$L$ & $S$ at the edge\\
$0.001\,a$ & 1.989\\
2 nm & 1.63\\
4 nm & 1.51\\
8 nm & 1.41
\end{tabular}
\end{center}
For the 8 nm well the edge absorptance is $0.50\,\%\times1.41=0.70\,\%$, about 30\,\% below the ideal 1.00\,\%. At 20 meV, $S$ is 1.29 instead of 1.89.

The flux argument shows why short distances matter. If the potential were flat over several wavelengths around the origin and changed slowly outside, the inner wave would be a free wave with $B^2=2/\pi$. That value would persist outward, giving $S=1$. The doubling thus relies on the steep $1/r$ attraction at small $r$, which thickness softens.

\textbf{Q.} And the linewidth?

\textbf{A.} Return to zero thickness, so that one effect is changed at a time, and convolve the whole spectrum with a Gaussian of standard deviation $\sigma$. At the edge, in units of the free step and with each entry rounded separately:
\begin{center}
\begin{tabular}{cccc}
$\sigma$ (meV) & bound lines & continuum & sum\\
1 & 1.04 & 1.00 & 2.04\\
5 & 0.57 & 1.00 & 1.56
\end{tabular}
\end{center}
The continuum gives nearly 1 because half the Gaussian covers a region where $S$ is nearly 2. A uniform density of 2 below the edge would supply another 1, but the lines are discrete. For $\sigma=5$ meV, the lowest line has area $32\,\mathrm{Ry}=133.6$ meV, yet it lies 16.7 meV away and adds 0.04. The $n=1$ line, of area 4.95 meV and 1.86 meV below the edge, adds 0.37. The remaining lines add about 0.16. A broadened value near 2 is therefore not a direct reading of the continuum.

\textbf{Q.} At room temperature $k_BT$ is 25.9 meV, more than your binding energy. Does that not remove the effect?

\textbf{A.} Not by itself. The comparison concerns what happens to a pair after it has been created, whereas $S$ concerns the creation. Temperature enters through the linewidth and through carriers already present. For a carrier density $n_c$ in a band with density of states $\mathcal D=m/(\pi\hbar^2)$ and chemical potential $\zeta$ measured from the band edge, integration of the Fermi function gives $n_c=\mathcal Dk_BT\ln(1+e^{\zeta/k_BT})$. The edge occupation is therefore
\begin{equation}
f=\frac{1}{1+e^{-\zeta/k_BT}}=1-e^{-n_c/(\mathcal Dk_BT)}.
\end{equation}
With $10^{10}$ cm$^{-2}$ of each carrier at 300 K, this is 1.31\,\% for electrons and 0.46\,\% for holes. For free pairs, filling multiplies the edge absorption by $1-f_e-f_h=0.982$. With attraction the pair state also contains larger $\mathbf k$, where the occupation is lower, so this factor only sizes the effect. Screening by the same carriers is not included in that factor.

An in-plane field also matters. The lowest state decays as $e^{-2r/a}$, so the field that drops its binding energy over $a/2$ is $16.7\ \mathrm{mV}/6.6\ \mathrm{nm}\simeq25$ kV/cm. This is an upper scale, at which the line is already nearly as broad as its binding energy. For the onset, write the field as $F$ in units of $\mathrm{Ry}/(ea)=3.15$ kV/cm. Along the field the potential $-2/r-Fr$ has its maximum $-2\sqrt{2F}$ at $r=\sqrt{2/F}$. This saddle drops to the unperturbed level $-1/\nu^2$ at $F=1/(8\nu^4)$, which is about 6 kV/cm for $n=0$ and about 0.08 kV/cm for $n=1$. The estimate is classical and ignores the Stark shift, so it gives only the order of magnitude. The lines next to the edge are thus disturbed long before the main exciton is ionized.

\textbf{Q.} How near is all this to a real GaAs well?

\textbf{A.} The permittivity, the electron mass and a step of roughly half a percent per well are of the right size. The in-plane hole mass is less certain. Without coupling to the light-hole band it would be roughly $0.1\,m_0$, and coupling makes it depend on energy. A different constant mass changes $\mathrm{Ry}$ and the free step, but not the ideal factor 2. A mass that depends on energy changes the factor as well, because the 2 assumes a parabolic band at all the wave vectors that build the contact amplitude. A mass that grows over wave vectors of a few times $1/a$ raises the edge factor, and a mass that falls lowers it. The ideal binding energy of 16.7 meV is too large for an 8 nm well, where roughly 10 meV is more typical. Strict two-dimensionality is the assumption that fails most clearly, and in the model it moves the edge factor from 2 to 1.41. Real barriers are finite, so that number is itself an estimate.

A light-hole transition also enters. With rough masses along the growth direction of $0.35\,m_0$ and $0.09\,m_0$, infinite barriers place its edge roughly 50 meV above the heavy-hole edge. Real barriers are finite and raise the light hole less: with valence barriers of 100 to 200 meV the offset is only about 20 meV. The lowest light-hole exciton line lies lower still, by its binding energy, and so falls roughly 10 meV above the heavy-hole edge. In a real well the entries from 20 meV upward in the first table are therefore only the heavy-hole part of the absorption. Where the excess has halved, $E/E_g$ is about 9\,\%, which is the rough size of the nonparabolic correction to the mass.

\textbf{Q.} So may I measure the absorptance just above the edge and halve it to get the free-carrier step?

\textbf{A.} Not for a real GaAs well. Halving belongs to the limit of zero thickness, and the factor falls quickly away from it: with infinite barriers it is already 1.63 at 2 nm, so halving would give a step nearly a fifth too low. In a real well that narrow the wave functions spread into the finite barriers, which lowers the factor further, to roughly 1.4. For the 8 nm model well, halving 0.70\,\% would give 0.35\,\%, which is 30\,\% below the true step of 0.50\,\%. One should divide instead by a factor computed for the actual thickness, barriers and hole dispersion. Even then the lines must be narrow enough to separate the continuum from the bound states and from the light-hole line, and carriers and field must be negligible.
